# Spin relaxation in quantum dots by spin-orbit admixture and phonon emission

## Definitions and conventions

One electron of effective mass $m$ occupies the orbital ground state of a dot in a thin (001) layer. The axes $x,y$ lie in the layer along the cubic crystal axes, and $\mathbf r,\mathbf p$ are in-plane vectors. A magnetic field $B$ lies in the plane at angle $\phi$ to $x$. The orbital effect of this field is neglected, which requires a layer much thinner than the magnetic length $\sqrt{\hbar/eB}$. For harmonic vertical confinement of length $\ell_z$ and vertical mass $m_z$, the small parameter is $(eB\ell_z^2/\hbar)\sqrt{m_z/m}$, so the condition is stricter in silicon, where $m_z$ is the heavy longitudinal mass. The Hamiltonian without phonons is

$$H=H_d+\frac{\Delta}{2}\,\mathbf n\cdot\boldsymbol\sigma+H_{so},\qquad \Delta=|g|\mu_BB,\qquad \mathbf n=(\cos\phi,\sin\phi,0).$$

For the harmonic dot $H_d=p^2/2m+m\omega_0^2r^2/2$, with length $\ell=\sqrt{\hbar/m\omega_0}$. The upper and lower spin states $|u\rangle,|l\rangle$ have $\mathbf n\cdot\boldsymbol\sigma=\pm1$. The opposite sign of $g$ reverses $\mathbf n$ and changes no rate below.

The spin-orbit term, with Rashba velocity $\alpha$ and linear Dresselhaus velocity $\beta$, is

$$H_{so}=\alpha(p_x\sigma_y-p_y\sigma_x)+\beta(p_y\sigma_y-p_x\sigma_x)=\sum_i p_i\,\mathbf w_i\cdot\boldsymbol\sigma,$$

where $\mathbf w_x=(-\beta,\alpha,0)$ and $\mathbf w_y=(-\alpha,\beta,0)$. Let $\mathbf t=(\sin\phi,-\cos\phi,0)$, a unit vector perpendicular to $\mathbf n$. The component of $\mathbf w_i$ along $\mathbf n$ conserves spin. The operator $\mathbf t\cdot\boldsymbol\sigma$ anticommutes with $\mathbf n\cdot\boldsymbol\sigma$ and squares to one, so it flips the spin with an element of modulus one, which a choice of phase makes equal to one. Hence $h_i=\langle l|\mathbf w_i\cdot\boldsymbol\sigma|u\rangle=\mathbf w_i\cdot\mathbf t$ is real:

$$h_x=-\alpha\cos\phi-\beta\sin\phi,\qquad h_y=-\alpha\sin\phi-\beta\cos\phi,$$

$$|\mathbf h|^2=\alpha^2+\beta^2+2\alpha\beta\sin2\phi.$$

Phonons have isotropic sound speeds $s_\lambda$, frequencies $\omega_q=s_\lambda q$ and real polarization vectors $\mathbf c$. In a crystal of density $\rho$ and volume $V$, the electron's potential energy is

$$U=\sum_{\mathbf q\lambda}\sqrt{\frac{\hbar}{2\rho V\omega_q}}\left(A_\lambda a_{\mathbf q\lambda}e^{i\mathbf q\cdot\mathbf r}+A_\lambda^*a^\dagger_{\mathbf q\lambda}e^{-i\mathbf q\cdot\mathbf r}\right).$$

The coupling $A_\lambda$ is an energy per unit displacement. Its dependence on $q$ will separate the two materials.

## Phonon couplings and their angular averages

In zinc blende, strain produces a polarization $P_x=\epsilon h_{14}(\partial_yu_z+\partial_zu_y)$ and its cyclic partners, where $\epsilon$ is the permittivity and $\mathbf u$ the displacement. For a wave $\mathbf u=u_0\mathbf c\,e^{i\mathbf q\cdot\mathbf r}$, Poisson's equation without free charge gives $\epsilon q^2\varphi+i\mathbf q\cdot\mathbf P=0$. Since $\mathbf q\cdot\mathbf P=2i\epsilon h_{14}(q_xq_yc_z+q_yq_zc_x+q_zq_xc_y)u_0$, the factor $q^2$ cancels from the potential $\varphi$. With electron charge $-e$,

$$A^{pz}=-2eh_{14}(\hat q_x\hat q_yc_z+\hat q_y\hat q_zc_x+\hat q_z\hat q_xc_y).$$

Silicon has inversion symmetry. Inversion reverses a polarization but not a strain, so a linear relation between them must equal its own negative and vanishes. What remains is the deformation potential $\Xi_d\nabla\cdot\mathbf u+\Xi_u\partial_zu_z$, for a valley along $z$:

$$A^{dp}=iq(\Xi_d\,\hat{\mathbf q}\cdot\mathbf c+\Xi_u\hat q_zc_z).$$

GaAs has this term too, with $\Xi_u=0$. There $A^{pz}$ is real and $A^{dp}$ imaginary, so their squares add without interference.

The rate will need the average over directions $\langle|A_\lambda|^2\hat q_x^2\rangle$. Averages of monomials follow from three independent Gaussian variables of unit variance. The Gaussian moment $(2a-1)!!(2b-1)!!(2c-1)!!$ equals the angular average times the radial moment $(2n+1)!!$, with $n=a+b+c$. Therefore

$$\langle\hat q_x^{2a}\hat q_y^{2b}\hat q_z^{2c}\rangle=\frac{(2a-1)!!(2b-1)!!(2c-1)!!}{(2n+1)!!}.$$

For longitudinal piezoelectric coupling $\mathbf c=\hat{\mathbf q}$, and $|A|^2=36e^2h_{14}^2\hat q_x^2\hat q_y^2\hat q_z^2$. The average is $36\times3/945=4/35$ in units of $(eh_{14})^2$.

For the transverse pair, write $A=-2eh_{14}\mathbf v\cdot\mathbf c$ with $\mathbf v=(\hat q_y\hat q_z,\hat q_z\hat q_x,\hat q_x\hat q_y)$. Summing over both polarizations gives $4(|\mathbf v|^2-(\mathbf v\cdot\hat{\mathbf q})^2)$, where $\mathbf v\cdot\hat{\mathbf q}=3\hat q_x\hat q_y\hat q_z$. The average is

$$4\left(\frac{3+1+3}{105}-\frac{9\times3}{945}\right)=\frac{16}{105}.$$

For deformation coupling, the longitudinal factor is $q^2(\Xi_d+\Xi_u\hat q_z^2)^2$ and the transverse sum is $q^2\Xi_u^2(\hat q_z^2-\hat q_z^4)$. With $\langle\hat q_x^2\rangle=1/3$, $\langle\hat q_x^2\hat q_z^2\rangle=1/15$ and $\langle\hat q_x^2\hat q_z^4\rangle=1/35$, the averages are $q^2K_l$ and $q^2K_t$:

$$K_l=\frac{\Xi_d^2}{3}+\frac{2\Xi_d\Xi_u}{15}+\frac{\Xi_u^2}{35},\qquad K_t=\frac{4\Xi_u^2}{105}.$$

## First derivation: admixed states

Take any dot potential with real orbital states $|n\rangle$ at energies $\varepsilon_n$ above a nondegenerate ground state. To first order in $H_{so}$, the spin-flip admixtures are

$$|u'\rangle=|0u\rangle+\sum_{n\ne0,i}\frac{h_i\langle n|p_i|0\rangle}{\Delta-\varepsilon_n}|nl\rangle,\qquad |l'\rangle=|0l\rangle-\sum_{n\ne0,i}\frac{h_i\langle n|p_i|0\rangle}{\Delta+\varepsilon_n}|nu\rangle.$$

Spin-conserving admixtures are omitted because they cannot connect $u$ to $l$ through a spin-independent potential at this order. The commutator $\mathbf p=(im/\hbar)[H_d,\mathbf r]$ gives $\langle n|p_i|0\rangle=(im/\hbar)\varepsilon_n(r_i)_{n0}$.

Let $W=e^{-i\mathbf q\cdot\mathbf r}$ be the emission factor. Real orbitals imply $W_{n0}=W_{0n}$. Complex conjugation of the admixture in $\langle l'|$ reverses the sign of $i$, so

$$M=\langle l'|W|u'\rangle=\frac{im}{\hbar}\sum_{n\ne0,i}h_iW_{0n}(r_i)_{n0}\left[-\frac{\varepsilon_n}{\varepsilon_n-\Delta}+\frac{\varepsilon_n}{\varepsilon_n+\Delta}\right].$$

The two terms are the two time orders: spin flip before or after the phonon acts. At $\Delta=0$ they become $-\langle0|Wr_i|0\rangle+\langle0|r_iW|0\rangle$, since the missing $n=0$ terms cancel each other. This is the expectation of a commutator of functions of position, which is zero. That is the Van Vleck cancellation. At finite field the bracket combines to

$$M=-\frac{2im\Delta}{\hbar}\sum_{n\ne0,i}h_i\frac{\varepsilon_nW_{0n}(r_i)_{n0}}{\varepsilon_n^2-\Delta^2}.$$

The magnetic field must therefore supply one power of $\Delta$ in the amplitude and two in the rate.

Time reversal $\Theta$ extends the zero-field result beyond first order in spin-orbit coupling. Let $|a\rangle$ and $|\Theta a\rangle$ be the degenerate ground pair, and let $Q$ be a Hermitian operator that commutes with $\Theta$. Using $\langle\Theta f|\Theta g\rangle=\langle g|f\rangle$ and $\Theta^2=-1$,

$$\langle a|Q\Theta a\rangle=\langle\Theta Q\Theta a|\Theta a\rangle=-\langle Qa|\Theta a\rangle=-\langle a|Q\Theta a\rangle=0.$$

The two diagonal elements of $Q$ are equal by the same rule. Both $\cos(\mathbf q\cdot\mathbf r)$ and $\sin(\mathbf q\cdot\mathbf r)$ qualify as $Q$, so to first order in its strength no position-dependent potential can flip or split the pair at zero field, and one-phonon flips are excluded. At higher order a time-dependent potential can still rotate the spin, for example by carrying the dot slowly around a closed loop. In a diagonalized anharmonic dot with strong spin-orbit coupling, the part of the wave that could do so is $2\times10^{-15}$, which is rounding error. The same measure for the time-odd momentum is 0.555 in dot units.

For the harmonic dot, one quantum along $i$ gives the only nonzero $(r_i)_{n0}=\ell/\sqrt2$, with $\varepsilon_n=\hbar\omega_0$. The first excited function is $\sqrt2(r_i/\ell)$ times the Gaussian ground function, whose density has variance $\ell^2/2$. Differentiating $\langle e^{-i\mathbf q\cdot\mathbf r}\rangle=e^{-q_\parallel^2\ell^2/4}$ with respect to $q_i$ yields $W_{0n}=-iq_i(\ell/\sqrt2)e^{-q_\parallel^2\ell^2/4}$. Since $m\omega_0\ell^2=\hbar$,

$$M=-\mathbf q\cdot\mathbf d\,e^{-q_\parallel^2\ell^2/4},\qquad \mathbf d=\frac{\hbar\Delta\,\mathbf h}{(\hbar\omega_0)^2-\Delta^2}.$$

Diagonalization reproduces this amplitude within 0.3%, and the general sum within 0.5% in an anharmonic dot. Keeping the first time order alone would give a dipole $\hbar|\mathbf h|/[2(\hbar\omega_0-\Delta)]$, which survives at zero field.

Now let $q\ell\ll1$ and take zero temperature. The golden rule gives

$$\Gamma=\frac{2\pi}{\hbar}\sum_{\mathbf q\lambda}\frac{\hbar}{2\rho Vs_\lambda q}|A_\lambda|^2(\mathbf q\cdot\mathbf d)^2\delta(\Delta-\hbar s_\lambda q).$$

Replace the sum by $V\int q^2dq\,d\Omega/(2\pi)^3$. The delta function contributes $1/\hbar s_\lambda$ and fixes $q_\lambda=\Delta/\hbar s_\lambda$. The polarization-summed $|A|^2$ is even in each component of $\hat{\mathbf q}$, so the cross term in $(\hat{\mathbf q}\cdot\mathbf d)^2$ vanishes. It is also symmetric in $x,y$, so the rest averages to $|\mathbf d|^2\langle|A|^2\hat q_x^2\rangle$. Collecting factors,

$$\Gamma=\sum_\lambda\frac{q_\lambda^3|\mathbf d|^2}{2\pi\rho\hbar s_\lambda^2}\langle|A_\lambda|^2\hat q_x^2\rangle=\frac{\Delta^5|\mathbf h|^2}{2\pi\rho\hbar^2[(\hbar\omega_0)^2-\Delta^2]^2}\sum_\lambda\frac{\langle|A_\lambda|^2\hat q_x^2\rangle}{s_\lambda^5}.$$

Piezoelectric coupling leaves no further dependence on $q$:

$$\Gamma_{pz}=\frac{\Delta^5|\mathbf h|^2(eh_{14})^2}{2\pi\rho\hbar^2[(\hbar\omega_0)^2-\Delta^2]^2}\left(\frac{4}{35s_l^5}+\frac{16}{105s_t^5}\right)\propto B^5\quad(\Delta\ll\hbar\omega_0).$$

Deformation coupling brings an extra $q_\lambda^2=\Delta^2/\hbar^2s_\lambda^2$:

$$\Gamma_{dp}=\frac{\Delta^7|\mathbf h|^2}{2\pi\rho\hbar^4[(\hbar\omega_0)^2-\Delta^2]^2}\left(\frac{K_l}{s_l^7}+\frac{K_t}{s_t^7}\right)\propto B^7\quad(\Delta\ll\hbar\omega_0).$$

## Second derivation: momentum noise of a shaken dot

The order of the argument can be reversed. First let the phonons shake a harmonic dot without spin-orbit coupling. Then let the resulting momentum act on the spin through $H_{so}$.

For long waves the force is $\mathbf F=-\nabla U$ at the dot centre. The operator equations are $\dot{\mathbf r}=\mathbf p/m$ and $\dot{\mathbf p}=-m\omega_0^2\mathbf r+\mathbf F$. For a force component varying as $e^{-i\omega t}$,

$$\mathbf r_\omega=\frac{\mathbf F_\omega}{m(\omega_0^2-\omega^2)},\qquad \mathbf p_\omega=-im\omega\,\mathbf r_\omega=-\frac{i\omega\mathbf F_\omega}{\omega_0^2-\omega^2}.$$

A static force displaces the dot but leaves it with no momentum, and hence with no effective magnetic field from $H_{so}$. This is the Van Vleck cancellation in mechanical form. A slow force acts on the spin only through the motion it causes, which supplies the factor $\omega$.

The spin-flip perturbation is $\sum_ih_ip_i(t)$. The golden rule in time form gives the rate at which the spin releases energy $\Delta=\hbar\omega$:

$$\Gamma=\frac1{\hbar^2}\sum_{ij}h_ih_j\int_{-\infty}^{\infty}dt\,e^{i\omega t}\langle p_i(t)p_j(0)\rangle.$$

The sign of the exponent follows by inserting final states of dot and phonons. The correlator contains $e^{-i(E_f-E_i)t/\hbar}$, so the integral selects $E_f-E_i=\Delta$. The dot's free oscillation has frequency $\omega_0\ne\omega$ and does not contribute. The back-action of the dot on the phonons is of higher order in $|A|^2$ and is dropped.

In the phonon vacuum only $\langle aa^\dagger\rangle=1$ contributes, so

$$\langle F_i(t)F_j(0)\rangle=\sum_{\mathbf q\lambda}\frac{\hbar}{2\rho V\omega_q}q_iq_j|A_\lambda|^2e^{-i\omega_qt}.$$

Its time integral with $e^{i\omega t}$ contains $2\pi\delta(\omega-\omega_q)$. By the symmetry used before, the force spectrum is diagonal in $x,y$, with both entries equal to

$$S_F(\omega)=\frac{4\pi\,2\pi}{(2\pi)^3}\frac{\hbar}{2\rho}\sum_\lambda\int dq\,\frac{q^3}{s_\lambda}\delta(\omega-s_\lambda q)\langle|A_\lambda|^2\hat q_x^2\rangle=\frac{\hbar\omega^3}{2\pi\rho}\sum_\lambda\frac{\langle|A_\lambda|^2\hat q_x^2\rangle}{s_\lambda^5}.$$

The momentum response multiplies this spectrum by $\omega^2/(\omega_0^2-\omega^2)^2$:

$$\Gamma=\frac{|\mathbf h|^2}{\hbar^2}\frac{\omega^2}{(\omega_0^2-\omega^2)^2}S_F(\omega)=\frac{|\mathbf h|^2\omega^5}{2\pi\rho\hbar(\omega_0^2-\omega^2)^2}\sum_\lambda\frac{\langle|A_\lambda|^2\hat q_x^2\rangle}{s_\lambda^5}.$$

Setting $\omega=\Delta/\hbar$ turns $\omega^5/(\omega_0^2-\omega^2)^2$ into $\Delta^5/\{\hbar[(\hbar\omega_0)^2-\Delta^2]^2\}$, and the first result is recovered. The powers are now visible separately. Piezoelectric force noise gives $\omega^3$, the momentum response gives $\omega^2$, and deformation coupling adds $\omega^2$ to the noise.

## What each derivation assumes

Both treat spin-orbit coupling to lowest order and require weak, memoryless emission of one phonon. Both are applied here for $\Delta<\hbar\omega_0$, where no excited orbital of opposite spin lies below the upper spin state. Near equality the energy denominator becomes small, an excited orbital of opposite spin mixes strongly, and the formula fails.

The first derivation needs real orbital states but neither a harmonic potential nor long waves until its last steps. The second uses the linear equations of a harmonic dot, and in return needs no list of excited states. They meet for a general dot at low field. There $W_{0n}\simeq-i\sum_jq_j(r_j)_{0n}$, and the static displacement per unit force is $a_{ij}=2\sum_{n\ne0}(r_i)_{0n}(r_j)_{n0}/\varepsilon_n$. The first derivation then gives

$$M\simeq-\frac{m\Delta}{\hbar}\sum_{ij}h_ia_{ij}q_j.$$

This is the momentum $m\,a\dot{\mathbf F}$ of a slowly displaced dot. Anharmonicity thus changes the prefactor, while the low-field powers remain. For the harmonic dot $a_{ij}=\delta_{ij}/m\omega_0^2$, which restores $\mathbf d$ at small $\Delta$.

At finite temperature, let $N$ be the phonon occupation at energy $\Delta$. The upper spin population obeys $\dot P_u=-\Gamma(N+1)P_u+\Gamma N(1-P_u)$. Its decay rate is

$$\frac1{T_1}=\Gamma(2N+1)=\Gamma\coth\frac{\Delta}{2k_BT},$$

provided $k_BT\ll\hbar\omega_0$, so that the orbital ground state stays occupied. For $k_BT\gg\Delta$ the factor becomes $2k_BT/\Delta$, and the low-field powers drop to $B^4$ and $B^6$.

Nuclear spins, charge noise, two-phonon processes and cubic spin-orbit terms lie outside both derivations. For silicon, a single valley state is assumed, with linear spin-orbit terms supplied by the interfaces. Spin-valley mixing is omitted. It is strongest where the Zeeman and valley splittings are close, but it can matter away from that point too, so the silicon rate formula applies only where this mixing is negligible.

## Two dots in numbers

The following round parameters are of GaAs and silicon type; they do not describe measured devices.

| Quantity | GaAs | Si |
|---|---:|---:|
| $m/m_e$ | 0.067 | 0.19 |
| $\lvert g\rvert$ | 0.4 | 2 |
| $\hbar\omega_0$ (meV) | 1 | 2 |
| $\alpha,\beta$ (m/s) | 500, 1000 | 20, 50 |
| $\rho$ (kg/m³) | 5300 | 2330 |
| $s_l,s_t$ (m/s) | 5000, 3000 | 9000, 5000 |
| $h_{14}$ (V/m) | $1.4\times10^9$ | 0 |
| $\Xi_d,\Xi_u$ (eV) | 7, 0 | 5, 9 |

Take $B=1$ T along $x$. In GaAs $\Delta=0.02315$ meV, and the ratio of the net dipole to that of one time order is

$$\frac{2\Delta}{\hbar\omega_0+\Delta}=\frac{0.0463}{1.0232}=0.045.$$

The one-path dipole of 0.3765 nm shrinks to 0.01703 nm, and the cancellation lowers the rate by a factor of about 490. In silicon the dipole ratio is 0.109 and the rate falls by a factor of about 84.

For the transverse phonons in GaAs, $q_t=1.173\times10^7$ m⁻¹ and $eh_{14}=2.243\times10^{-10}$ N. In SI units,

$$\Gamma_t=\frac{(1.173\times10^7)^3(1.703\times10^{-11})^2(2.243\times10^{-10})^2(16/105)}{2\pi(5300)(1.055\times10^{-34})(3000)^2}\simeq113.6\ \mathrm{s}^{-1}.$$

The longitudinal branch adds 6.6 s⁻¹, giving the piezoelectric rate of 120 s⁻¹. The deformation term adds 0.024 s⁻¹. In silicon the deformation rate is 0.127 s⁻¹. The contrast between the two rates is not due to piezoelectricity alone: $|\mathbf h|^2$ differs by a factor of about 430, and the splittings, densities and sound speeds differ too.

The electron cloud has finite size. Its effect enters the angular integral as $e^{-q_\parallel^2\ell^2/2-q_z^2\ell_z^2/2}$, for a Gaussian layer profile of length $\ell_z=5$ nm. At 1 T this lowers the rates by 6% in GaAs and 8% in silicon. The resulting zero-temperature $T_1$ is 8.8 ms in GaAs and 8.5 s in silicon. At 0.1 K the GaAs rate is larger by a factor of 1.15, while silicon is unchanged to the printed precision.

The table gives the local exponent $d\ln\Gamma/d\ln B$ with the finite cloud included, still without the orbital effect of the field. At 8 T the magnetic length is only 9 nm, not much larger than $\ell_z$. The last row therefore illustrates the cloud factor within the model. It is not a prediction for a real layer of this thickness, least of all in silicon. There $m_z\approx0.92\,m_e$ makes the vertical level spacing for $\ell_z=5$ nm only 3.3 meV. With harmonic vertical confinement, the orbital effect raises the silicon exponent to about 5.5 at 8 T and 5.1 at 4 T, and the GaAs exponent to about 1.45 at 8 T and 3.38 at 4 T. The rows at 1 T and below are unchanged to the digits shown.

| $B$ (T) | GaAs | Si |
|---:|---:|---:|
| 0.25 | 4.99 | 6.99 |
| 1 | 4.88 | 6.85 |
| 4 | 3.36 | 4.99 |
| 8 | 1.28 | 3.73 |

The long-wave law and the finite-size rate differ only by the cloud factor, so that factor causes the gap between them at high field. The silicon value near 5 at 4 T shows that a fitted fifth power over a short range does not by itself identify piezoelectric coupling.

The mechanism is tested at low field by summing over individual phonon modes, with dipoles taken from diagonalization. Between 0.1 and 0.2 T the exponents are 5.00 for GaAs and 7.00 for silicon. With $h_{14}=0$, GaAs also gives 7.00. With one time order alone, the exponents are 3.01 and 5.02. Piezoelectricity therefore sets the difference in exponent between the materials, and the Van Vleck cancellation adds two powers in each.

The deformation share of the finite-size rate in GaAs grows from 0.02% at 1 T to 5.6% at 8 T. The growth of $q^2$ alone would give a factor of 64, or about 1.3%. The excess comes from the cloud factor, since without it the ratio of deformation to piezoelectric rate grows exactly as $q^2$. Transverse phonons carry most of the long-wave piezoelectric rate, while only longitudinal phonons carry the deformation rate when $\Xi_u=0$. At equal energy the transverse phonons have the larger $q$: for in-plane emission at 8 T, $e^{-q^2\ell^2/2}$ is about 0.007 for them and 0.17 for the longitudinal ones.

Field direction offers a further check on the spin-orbit origin. At 1 T the long-wave GaAs rate is 24, 120 and 217 s⁻¹ for $\phi=-45°,0,45°$. These values follow $(\alpha-\beta)^2:(\alpha^2+\beta^2):(\alpha+\beta)^2$. For $\alpha=\beta$ and $\phi=-45°$, $\mathbf h=0$ and this relaxation channel closes within the linear model. The full set of rates is in the numerical output.

## Calculated quantities

```
Zero-field flip of time-even wave (dimensionless): 1.7e-15
Zero-field flip of momentum, time-odd (dimensionless): 0.555
GaAs: m/m_e=0.067, |g|=0.4, hbar*w0=1.0 meV, layer length=5 nm
  Rashba a=500 m/s, Dresselhaus b=1000 m/s, density=5300 kg/m^3
  s_l=5000 m/s, s_t=3000 m/s, h14=1.40e+09 V/m, Xi_d=7.0 eV, Xi_u=0.0 eV
  dot length=33.72 nm; at 1 T: Delta=0.02315 meV, q_l=0.00704, q_t=0.01173 1/nm
  dipole at 1 T: one path=3.765e-01 nm, net=1.703e-02 nm, net/one=0.0452
  law at 1 T: piezo=1.2028e+02 1/s, deformation=2.3921e-02 1/s
  finite-size T1 at 1 T, zero temperature=8.8220e-03 s
  thermal factor at 1 T and 0.1 K=1.1461
  B (T) | law (1/s) | finite-size rate (1/s) | local exponent
   0.25 | 1.1734e-01 | 1.1690e-01 | 4.993
   0.50 | 3.7558e+00 | 3.7002e+00 | 4.971
   1.00 | 1.2030e+02 | 1.1335e+02 | 4.884
   2.00 | 3.8643e+03 | 3.0532e+03 | 4.545
   4.00 | 1.2557e+05 | 5.0993e+04 | 3.355
   8.00 | 4.2755e+06 | 2.4350e+05 | 1.280
Si: m/m_e=0.190, |g|=2.0, hbar*w0=2.0 meV, layer length=5 nm
  Rashba a=20 m/s, Dresselhaus b=50 m/s, density=2330 kg/m^3
  s_l=9000 m/s, s_t=5000 m/s, h14=0.00e+00 V/m, Xi_d=5.0 eV, Xi_u=9.0 eV
  dot length=14.16 nm; at 1 T: Delta=0.11577 meV, q_l=0.01954, q_t=0.03518 1/nm
  dipole at 1 T: one path=9.406e-03 nm, net=1.029e-03 nm, net/one=0.1094
  law at 1 T: piezo=0.0000e+00 1/s, deformation=1.2743e-01 1/s
  finite-size T1 at 1 T, zero temperature=8.5233e+00 s
  thermal factor at 1 T and 0.1 K=1.0000
  B (T) | law (1/s) | finite-size rate (1/s) | local exponent
   0.25 | 7.7287e-06 | 7.6887e-06 | 6.990
   0.50 | 9.9052e-04 | 9.7021e-04 | 6.962
   1.00 | 1.2743e-01 | 1.1733e-01 | 6.849
   2.00 | 1.6645e+01 | 1.2015e+01 | 6.415
   4.00 | 2.3154e+03 | 6.7891e+02 | 4.988
   8.00 | 4.3014e+05 | 1.1414e+04 | 3.732
Exponents from mode sums, 0.1 to 0.2 T:
  GaAs 5.000, Si 7.000, GaAs without piezo 7.000
  one path only: GaAs 3.007, Si 5.017
GaAs deformation share of finite-size rate at 1 T: 0.021 %
GaAs deformation share of finite-size rate at 8 T: 5.627 %
GaAs law at 1 T for field angle -45, 0, 45 deg (1/s): 24.060, 120.301, 216.541
```
